# Operation Counts and Crossover Sizes for Four Routes to TDDFT Spectra: test program

```python
"""Operation counts for a TDDFT spectrum in a fixed window at fixed resolution.

Claim under test: with the factor F given, full diagonalization and Davidson cost
order N^6, Lanczos and real-time propagation order N^3, so finite crossover sizes
exist between the two groups, while Lanczos and real time differ by a constant
factor at large N. Forming F costs order N^4 and is not counted; for the parameters
below it exceeds the Lanczos budget beyond N of about 140. Applying F F^T through
the three-index integrals, without forming F, keeps Lanczos at order N^3, and real
time then costs about 8 times as much as Lanczos at large N.
N: number of units; n: occupied-virtual pairs; M: auxiliary functions;
Omega = D^2 + F F^T: Casida matrix, eigenvalues = squared excitation energies;
G(omega) = s^T [Omega - (omega + i eta)^2]^-1 s: response, s = sqrt(D) * dipole.
Energies in hartree, times in atomic units, costs in real arithmetic operations.
"""
import math
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import expm
from scipy.optimize import brentq

OCC, VIRT, AUX = 4, 16, 60
GAP, WIDTH_OCC, WIDTH_VIRT = 0.2, 0.4, 1.2
TOP, WINDOW, ETA = 2.0, 0.4, 0.005
EPS, RK_PHASE, COUPLING, SHIFT_FRACTION = 1e-4, 2.0, 0.015, 0.05
LOG = math.log(4 / EPS)
HARTREE_EV = physical_constants["Hartree energy in eV"][0]
rng = np.random.default_rng(7)


class Counted(float):
    """A float that records every arithmetic operation it takes part in."""
    tally = 0


def recording(name):
    plain = getattr(float, name)

    def operation(self, other):
        Counted.tally += 1
        return Counted(plain(self, other))
    return operation


for op in ("add", "radd", "sub", "rsub", "mul", "rmul", "truediv", "rtruediv"):
    setattr(Counted, f"__{op}__", recording(f"__{op}__"))
counted = np.vectorize(Counted, otypes=[object])


def operations(function, *args):
    Counted.tally = 0
    function(*args)
    return Counted.tally


# ---------- algorithms, usable with floats and with counted numbers ----------
def tridiagonalize(matrix):
    a = matrix.copy()
    off, reflectors = [], []
    for j in range(len(a) - 2):
        x = a[j + 1:, j].copy()
        norm = math.copysign(math.sqrt(float(x @ x)), float(x[0]))
        x[0] = x[0] + norm
        scale = 2.0 / float(x @ x)
        block = a[j + 1:, j + 1:]
        p = (block @ x) * scale
        w = p - x * (0.5 * scale * float(x @ p))
        for i in range(len(x)):
            row = block[i, :i + 1] - (x[i:i + 1] * w[:i + 1] + w[i:i + 1] * x[:i + 1])
            block[i, :i + 1] = row
            block[:i + 1, i] = row
        off.append(-norm)
        reflectors.append((x, scale))
    off.append(float(a[-1, -2]))
    return np.diag(a).astype(float), np.array(off), reflectors


def back_transform(reflectors, vectors):
    y = vectors.copy()
    for x, scale in reversed(reflectors):
        part = y[-len(x):]
        y[-len(x):] = part - x[:, None] * ((x @ part) * scale)[None, :]
    return y


def build_lower(factor):
    return [factor[:i + 1] @ factor[i] for i in range(len(factor))]


def casida_apply(d2, factor, x):
    return d2 * x + factor @ (factor.T @ x)


def davidson(d2, factor, roots, shift_tol, max_blocks, wrap=lambda x: x):
    n = len(d2)
    diagonal = d2 + np.sum(factor**2, axis=1)
    new = wrap(np.eye(n)[:, np.argsort(diagonal)[:roots]])
    basis = np.empty((n, n), dtype=new.dtype)
    image = np.empty((n, n), dtype=new.dtype)
    small = np.zeros((n, n))
    size = 0
    for _ in range(max_blocks):
        first = size
        assert size + new.shape[1] <= n, "Davidson basis exhausted"
        for column in range(new.shape[1]):
            u = new[:, column].copy()
            for _ in range(2):
                if size:
                    u = u - basis[:, :size] @ (basis[:, :size].T @ u)
            basis[:, size] = u / math.sqrt(float(u @ u))
            image[:, size] = casida_apply(d2, factor, basis[:, size])
            size += 1
        part = (basis[:, :size].T @ image[:, first:size]).astype(float)
        small[:size, first:size] = part
        small[first:size, :size] = part.T
        value, vector = np.linalg.eigh(small[:size, :size])
        value, vector = value[:roots], vector[:, :roots]
        residual = image[:, :size] @ vector - (basis[:, :size] @ vector) * value
        norms = np.linalg.norm(residual.astype(float), axis=0)
        still_open = norms > 2 * np.sqrt(np.abs(value)) * shift_tol
        if not still_open.any():
            return value, size, True
        gap = value[None, :] - diagonal[:, None]
        gap = np.where(np.abs(gap) < 1e-3, np.where(gap < 0, -1e-3, 1e-3), gap)
        new = (residual / gap)[:, still_open]
    return value, size, False


def orbital_rhs(x, y, energy, packed_b, rho0, index, weight):
    """Time derivative of orbitals x + i y under (H - eps_i)."""
    density = (x @ x.T + y @ y.T)[index] * weight
    v = (packed_b @ density - rho0) @ packed_b
    h = np.zeros((len(energy), len(energy)), dtype=v.dtype)
    h[index] = v
    h[index[1], index[0]] = v
    d = np.arange(len(energy))
    h[d, d] = h[d, d] + energy
    eps = energy[:x.shape[1]]
    return h @ y - y * eps, x * eps - h @ x


def packing(nb):
    index = np.tril_indices(nb)
    return index, np.where(index[0] == index[1], 2.0, 4.0)


# ---------- cost formulas ----------
def sizes(units):
    return OCC * VIRT * units**2, AUX * units


def pair_fraction(window):
    return (window - GAP)**2 / (2 * WIDTH_OCC * WIDTH_VIRT)


def cost_full(units):
    n, m_aux = sizes(units)
    return 4 / 3 * n**3 + n**2 * m_aux


def cost_davidson(units, p, window=WINDOW):
    n, m_aux = sizes(units)
    m = pair_fraction(window) * n
    s = p * m
    cubes, squares = (p * (p + 1) / 2)**2, p * (p + 1) * (2 * p + 1) / 6
    return (4 * n * m_aux * s + (7 + 3 / p) * n * s**2
            + (4 / 3 * cubes + 2 * squares) * m**3)


def lanczos_steps(eta):
    return math.ceil(0.25 * (1 + LOG / math.asinh(eta / TOP)))


def cost_lanczos(units, eta=ETA):
    n, m_aux = sizes(units)
    return 3 * min(lanczos_steps(eta), n) * 4 * n * m_aux


def rt_evaluations(eta):
    return 4 * math.ceil(LOG / eta * TOP / RK_PHASE)


def rt_eval_cost(nb, no, m_aux):
    return 2 * nb**2 * m_aux + 8 * nb**2 * no


def cost_realtime(units, eta=ETA):
    one = rt_eval_cost((OCC + VIRT) * units, OCC * units, AUX * units)
    return 3 * rt_evaluations(eta) * one


# ---------- tests of the operation counts ----------
def random_symmetric(k):
    a = rng.normal(size=(k, k))
    return a + a.T


counts = [operations(tridiagonalize, counted(random_symmetric(k))) for k in (8, 16, 24, 32)]
householder_coefficient = np.diff(counts, 3)[0] / (6 * 8**3)
assert abs(householder_coefficient - 4 / 3) < 1e-9

sample = random_symmetric(20)
diag, off, refl = tridiagonalize(sample)
val, vec = np.linalg.eigh(np.diag(diag) + np.diag(off, 1) + np.diag(off, -1))
full_vec = back_transform(refl, vec)
assert np.allclose(sample @ full_vec, full_vec * val, atol=1e-10)
counts = []
for k in (10, 20, 30):
    refl = tridiagonalize(random_symmetric(k))[2]
    counts.append(operations(back_transform, refl, counted(rng.normal(size=(k, 3)))))
assert abs(np.diff(counts, 2)[0] / (2 * 10**2) - 2 * 3) < 1e-9

f_small = rng.normal(size=(60, 40))
assert abs(operations(build_lower, counted(f_small)) / (60**2 * 40) - 1) < 0.04
matvec_count = operations(casida_apply, np.ones(60), f_small, counted(rng.normal(size=60)))
assert abs(matvec_count / (4 * 60 * 40) - 1) < 0.04

blocks, dim = 3, 60
d2_small = np.linspace(1, 5, dim)
f_small = 0.1 * rng.normal(size=(dim, 10))
counts = [operations(davidson, d2_small, f_small, m, 0.0, blocks, counted) for m in (2, 4, 6)]
davidson_ratio = np.diff(counts, 2)[0] / 8 / (dim * blocks**2 * (7 + 3 / blocks))
assert abs(davidson_ratio - 1) < 0.02

nb, no, ma = 24, 6, 40
index, weight = packing(nb)
rt_count = operations(orbital_rhs, counted(rng.normal(size=(nb, no))),
                      counted(rng.normal(size=(nb, no))), np.arange(nb) * 1.0,
                      rng.normal(size=(ma, len(weight))), np.zeros(ma), index, weight)
rt_ratio = rt_count / rt_eval_cost(nb, no, ma)
assert abs(rt_ratio - 1) < 0.06


# ---------- model systems ----------
def model(units):
    no, nv, ma = OCC * units, VIRT * units, AUX * units
    occ = -WIDTH_OCC * (np.arange(no) + rng.random(no)) / no
    virt = GAP + WIDTH_VIRT * (np.arange(nv) + rng.random(nv)) / nv
    b = rng.normal(size=(ma, no + nv, no + nv))
    b = (b + b.transpose(0, 2, 1)) * (COUPLING / units / math.sqrt(2))
    d = (virt[None, :] - occ[:, None]).ravel()
    factor = 2 * np.sqrt(d)[:, None] * b[:, :no, no:].reshape(ma, -1).T
    return np.concatenate([occ, virt]), b, d, factor


big = 20
x_occ = WIDTH_OCC * (np.arange(OCC * big) + 0.5) / (OCC * big)
x_virt = WIDTH_VIRT * (np.arange(VIRT * big) + 0.5) / (VIRT * big)
enumerated = np.mean(GAP + x_occ[:, None] + x_virt[None, :] <= WINDOW)
assert abs(enumerated / pair_fraction(WINDOW) - 1) < 0.03

# Davidson: basis vectors per root at several sizes and in a wider window
davidson_rows = []
for units, window in ((3, WINDOW), (4, WINDOW), (5, WINDOW), (4, 0.5)):
    energy, b, d, factor = model(units)
    exact = np.linalg.eigvalsh(np.diag(d**2) + factor @ factor.T)
    assert 0 < exact[0] and exact[-1] < TOP**2
    roots = int(np.sum(d <= window))
    inside = int(np.sum(exact <= window**2))
    assert inside <= roots
    value, used, converged = davidson(d**2, factor, roots, SHIFT_FRACTION * ETA, 40)
    assert converged
    error = np.max(np.abs(np.sqrt(value) - np.sqrt(exact[:roots])))
    assert error <= SHIFT_FRACTION * ETA
    davidson_rows.append((units, window, len(d), roots, inside, used / roots, error))
per_root = [row[5] for row in davidson_rows[:3]]
assert max(per_root) / min(per_root) < 1.5
P = math.ceil(max(per_root))

# Reference response and Lanczos without reorthogonalization
energy, b, d, factor = model(3)
no, nb = OCC * 3, (OCC + VIRT) * 3
dipole = random_symmetric(nb) / math.sqrt(2)
start = np.sqrt(d) * dipole[:no, no:].ravel()
lam, modes = np.linalg.eigh(np.diag(d**2) + factor @ factor.T)
strength = (modes.T @ start)**2
total = start @ start
omega = np.linspace(GAP, WINDOW, 81)


def response(eta):
    return np.sum(strength / (lam - ((omega + 1j * eta)**2)[:, None]), axis=1)


def lanczos(steps):
    alpha, beta = [], []
    old, q, last = np.zeros_like(start), start / math.sqrt(total), 0.0
    for _ in range(steps):
        r = casida_apply(d**2, factor, q) - last * old
        alpha.append(q @ r)
        r = r - alpha[-1] * q
        last = np.linalg.norm(r)
        beta.append(last)
        old, q = q, r / last
    return alpha, beta


def continued_fraction(alpha, beta, k, eta):
    z2 = (omega + 1j * eta)**2
    g = 1 / (alpha[k - 1] - z2)
    for j in range(k - 2, -1, -1):
        g = 1 / (alpha[j] - z2 - beta[j]**2 * g)
    return total * g


alpha, beta = lanczos(lanczos_steps(0.02))
lanczos_rows = []
for eta in (0.04, 0.02):
    exact_g, needed = response(eta), None
    guaranteed = lanczos_steps(eta)
    for k in list(range(4, guaranteed, 4)) + [guaranteed]:
        difference = np.abs(continued_fraction(alpha, beta, k, eta) - exact_g)
        scaled = np.max(difference * 2 * omega * eta / total)
        assert scaled <= 4 * math.exp(-(4 * k - 1) * math.asinh(eta / TOP)) + 1e-11
        if needed is None and scaled <= EPS:
            needed = k
    assert needed is not None and scaled <= EPS
    lanczos_rows.append((eta, guaranteed, needed, scaled))
step_growth = lanczos_rows[1][2] / lanczos_rows[0][2]
assert 1.3 < step_growth < 2.4


# Real-time propagation of the orbitals after a weak kick
def rk_factor(phase):
    return sum((-1j * phase)**k / math.factorial(k) for k in range(5))


limit = 2 * math.sqrt(2)
assert abs(rk_factor(0.999 * limit)) < 1 < abs(rk_factor(1.001 * limit))
phase_defect = 0.4 + np.angle(rk_factor(0.4))
assert abs(phase_defect / (0.4**5 / 120) - 1) < 0.1

eta_rt, kick, dt = 0.02, 1e-5, RK_PHASE / TOP
index, weight = packing(nb)
packed_b = np.ascontiguousarray(b[:, index[0], index[1]])
ground = np.eye(nb)[:, :no]
rho0 = packed_b @ ((ground @ ground.T)[index] * weight)
orbitals = expm(-1j * kick * dipole)[:, :no]
state = np.array([orbitals.real, orbitals.imag])
fixed = (energy, packed_b, rho0, index, weight)


def slope(s):
    return np.array(orbital_rhs(s[0], s[1], *fixed))


steps = rt_evaluations(eta_rt) // 4
signal = np.zeros(steps + 1)
for step in range(steps + 1):
    moment = 2 * np.sum(state * (dipole @ state))
    signal[step] = -(moment - 2 * np.trace(dipole[:no, :no])) / kick / 4
    k1 = slope(state)
    k2 = slope(state + dt / 2 * k1)
    k3 = slope(state + dt / 2 * k2)
    k4 = slope(state + dt * k3)
    state = state + dt / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
times = dt * np.arange(steps + 1)
signal[[0, -1]] *= 0.5
rt_g = dt * np.exp(1j * (omega + 1j * eta_rt)[:, None] * times) @ signal
exact_im = response(eta_rt).imag
rt_error = np.max(np.abs(rt_g.imag - exact_im)) / np.max(exact_im)
assert rt_error < 0.03


# ---------- crossover sizes ----------
def crossing(first, second):
    return brentq(lambda u: math.log(first(u) / second(u)), 1.0, 1e4)


def cost_dav(units):
    return cost_davidson(units, P)


cross = {
    "Lanczos / full": crossing(cost_lanczos, cost_full),
    "Lanczos / Davidson": crossing(cost_lanczos, cost_dav),
    "real time / full": crossing(cost_realtime, cost_full),
    "real time / Davidson": crossing(cost_realtime, cost_dav),
}
cubic = 4 / 3 * (OCC * VIRT)**3
lead_lanczos = (3 * lanczos_steps(ETA) * 4 * OCC * VIRT * AUX / cubic)**(1 / 3)
lead_rt = (cost_realtime(1) / cubic)**(1 / 3)
assert abs(lead_rt / cross["real time / full"] - 1) < 0.05
assert abs(lead_lanczos / cross["Lanczos / full"] - 1) < 0.10
finer = crossing(lambda u: cost_realtime(u, ETA / 8), cost_full)
eta_scaling = finer / cross["real time / full"]
assert abs(eta_scaling - 2) < 0.06
constant_ratio = cost_realtime(100) / cost_lanczos(100)
assert abs(cost_realtime(1000) / cost_lanczos(1000) / constant_ratio - 1) < 1e-9
window_cross = brentq(lambda w: cost_davidson(1e6, P, w) / cost_full(1e6) - 1,
                      GAP + 0.01, GAP + WIDTH_OCC)

# ---------- output ----------
print(f"per unit: occupied {OCC}, virtual {VIRT}, auxiliary {AUX}")
print(f"gap {GAP}, band widths {WIDTH_OCC} and {WIDTH_VIRT}, top {TOP} hartree")
print(f"window top {WINDOW} hartree = {WINDOW * HARTREE_EV:.2f} eV")
print(f"half-width eta {ETA} hartree = {ETA * HARTREE_EV:.3f} eV")
print(f"epsilon {EPS:.0e}, L = ln(4/epsilon) = {LOG:.3f}, top*dt = {RK_PHASE}")
print(f"counted Householder coefficient of n^3: {householder_coefficient:.6f}")
print(f"counted/formula: Davidson s^2 term {davidson_ratio:.4f}, real-time {rt_ratio:.4f}")
print(f"pair fraction in window: formula {pair_fraction(WINDOW):.5f}, "
      f"enumerated at N={big} {enumerated:.5f}")
print(f"Davidson line-error limit {SHIFT_FRACTION * ETA:.2e} hartree")
for units, window, n, roots, inside, ratio, error in davidson_rows:
    print(f"Davidson N={units} window={window}: n={n}, roots={roots}, inside={inside}, "
          f"vectors/root={ratio:.2f}, error={error:.1e} hartree")
print(f"vectors per root used in the estimate: {P}")
for eta, guaranteed, needed, scaled in lanczos_rows:
    print(f"Lanczos test eta={eta} hartree: guaranteed steps {guaranteed}, "
          f"needed {needed}, final scaled error {scaled:.1e}")
print(f"growth of needed steps when eta is halved: {step_growth:.2f}")
print(f"real-time test eta={eta_rt} hartree: {steps} time steps, "
      f"error/peak {rt_error:.4f}")
print(f"example Lanczos steps per direction: {lanczos_steps(ETA)}")
print(f"example real time: dt {dt:.2f} a.u., T {LOG / ETA:.0f} a.u., "
      f"evaluations per direction {rt_evaluations(ETA)}")
print(f"leading-order Runge-Kutta line shift at window top / eta: "
      f"{WINDOW * (WINDOW * dt)**4 / 120 / ETA:.4f}")
print(f"cost of one Lanczos step / N^3: {4 * OCC * VIRT * AUX} operations")
print(f"cost of one real-time evaluation / N^3: "
      f"{rt_eval_cost(OCC + VIRT, OCC, AUX)} operations")
for units in (3, 10, 30, 100):
    print(f"N={units} operations: full {cost_full(units):.3e}, Davidson {cost_dav(units):.3e}, "
          f"Lanczos {cost_lanczos(units):.3e}, real time {cost_realtime(units):.3e}")
for name, units in cross.items():
    print(f"crossover {name}: N = {units:.2f}, n = {sizes(units)[0]:.0f}")
print(f"leading cube-root estimates against full: Lanczos N = {lead_lanczos:.2f}, "
      f"real time N = {lead_rt:.2f}")
print(f"real time / full crossover grows by {eta_scaling:.3f} when eta is divided by 8")
print(f"real time / Lanczos cost ratio at large N, forming F not counted: {constant_ratio:.2f}")
print(f"full / Davidson cost ratio at large N: {cost_full(1e6) / cost_dav(1e6):.2f}")
print(f"window top where Davidson equals full at large N: {window_cross:.3f} hartree "
      f"= {window_cross * HARTREE_EV:.2f} eV, pair fraction {pair_fraction(window_cross):.4f}")
print("no test failed")
```

Running it gives:

```
per unit: occupied 4, virtual 16, auxiliary 60
gap 0.2, band widths 0.4 and 1.2, top 2.0 hartree
window top 0.4 hartree = 10.88 eV
half-width eta 0.005 hartree = 0.136 eV
epsilon 1e-04, L = ln(4/epsilon) = 10.597, top*dt = 2.0
counted Householder coefficient of n^3: 1.333333
counted/formula: Davidson s^2 term 0.9965, real-time 1.0225
pair fraction in window: formula 0.04167, enumerated at N=20 0.04168
Davidson line-error limit 2.50e-04 hartree
Davidson N=3 window=0.4: n=576, roots=23, inside=23, vectors/root=3.00, error=8.0e-08 hartree
Davidson N=4 window=0.4: n=1024, roots=43, inside=39, vectors/root=3.07, error=3.8e-08 hartree
Davidson N=5 window=0.4: n=1600, roots=65, inside=62, vectors/root=3.02, error=1.1e-07 hartree
Davidson N=4 window=0.5: n=1024, roots=97, inside=91, vectors/root=3.02, error=3.9e-08 hartree
vectors per root used in the estimate: 4
Lanczos test eta=0.04 hartree: guaranteed steps 133, needed 48, final scaled error 7.5e-11
Lanczos test eta=0.02 hartree: guaranteed steps 266, needed 72, final scaled error 1.9e-14
growth of needed steps when eta is halved: 1.50
real-time test eta=0.02 hartree: 530 time steps, error/peak 0.0172
example Lanczos steps per direction: 1060
example real time: dt 1.00 a.u., T 2119 a.u., evaluations per direction 8480
leading-order Runge-Kutta line shift at window top / eta: 0.0171
cost of one Lanczos step / N^3: 15360 operations
cost of one real-time evaluation / N^3: 60800 operations
N=3 operations: full 3.145e+08, Davidson 8.363e+07, Lanczos 7.166e+08, real time 4.176e+10
N=10 operations: full 3.741e+11, Davidson 7.648e+10, Lanczos 4.884e+10, real time 1.547e+12
N=30 operations: full 2.608e+14, Davidson 4.779e+13, Lanczos 1.319e+12, real time 4.176e+13
N=100 operations: full 3.520e+17, Davidson 6.174e+16, Lanczos 4.884e+13, real time 1.547e+15
crossover Lanczos / full: N = 4.97, n = 1578
crossover Lanczos / Davidson: N = 8.51, n = 4631
crossover real time / full: N = 16.19, n = 16769
crossover real time / Davidson: N = 28.64, n = 52508
leading cube-root estimates against full: Lanczos N = 5.19, real time N = 16.42
real time / full crossover grows by 2.014 when eta is divided by 8
real time / Lanczos cost ratio at large N, forming F not counted: 31.67
full / Davidson cost ratio at large N: 5.82
window top where Davidson equals full at large N: 0.505 hartree = 13.73 eV, pair fraction 0.0967
no test failed
```
